# Thermal peak conductance of a resonant level at 300 K: test program

```python
# Result under test: peak linear conductance of one spin-degenerate level,
#   G = (2e^2/h) * gL*gR/(pi*(gL+gR)*kT) * trigamma(1/2 + (gL+gR)/(4*pi*kT)),
# gL, gR: contact broadenings (contributions to the full width), kT: thermal
# energy. Energies in meV, lengths in nm; conductances in units of 2e^2/h
# until they are printed in microsiemens. detune = mu - level energy.
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, zeta

meV = sc.e * 1e-3
temperature = 300.0
kT = sc.k * temperature / meV
gL = gR = 0.1
g_total = gL + gR
G0 = 2 * sc.e**2 / sc.h * 1e6


def formula(a, b, kt, detune=0.0, dephasing=0.0):
    z = 0.5 + mp.mpc((a + b + dephasing) / 2, detune) / (2 * mp.pi * kt)
    return float(a * b / (mp.pi * (a + b) * kt) * mp.re(mp.psi(1, z)))


def lorentz(energy, a, b, extra=0.0):
    return a * b / (energy**2 + ((a + b + extra) / 2)**2)


def minus_df(energy, kt):
    return expit(energy / kt) * expit(-energy / kt) / kt


def integrate(func, kt, width, mu=0.0):
    # piecewise quadrature resolving both the resonance and the window
    low, high = mu - 40 * kt, mu + 40 * kt
    edges = {mu + s * a * kt for s in (-1, 1) for a in (0, 2, 8, 40)}
    edges |= {s * b * width for s in (-1, 1) for b in (0, 1, 5, 30, 200)}
    edges = sorted(x for x in edges if low <= x <= high)
    return sum(quad(func, p, q, epsabs=1e-13, epsrel=1e-10)[0]
               for p, q in zip(edges[:-1], edges[1:]))


def by_quadrature(a, b, kt, mu=0.0):
    return integrate(lambda e: lorentz(e, a, b) * minus_df(e - mu, kt),
                     kt, a + b, mu)


# Transmission: wave matching on a chain with the level as one site
def chain_transmission(energy, a, b, hop=1000.0):
    vL, vR = np.sqrt(a * hop / 2), np.sqrt(b * hop / 2)
    w = np.exp(1j * np.arccos(-energy / (2 * hop)))
    # unknowns: reflected amplitude, level amplitude, transmitted amplitude
    matrix = np.array([[energy * w + hop * w**2, vL, 0],
                       [vL * w, energy, vR * w],
                       [0, vR, energy * w + hop * w**2]])
    source = np.array([-energy / w - hop / w**2, -vL / w, 0])
    return abs(np.linalg.solve(matrix, source)[2])**2


for a, b in ((gL, gR), (0.05, 0.3)):
    for energy in (-0.5, -0.1, 0.0, 0.07, 0.3):
        assert abs(chain_transmission(energy, a, b)
                   - lorentz(energy, a, b)) < 1e-3

# Thermal average: quadrature against the trigamma formula
for a, b, kt, mu in ((gL, gR, kT, 0), (0.05, 0.3, kT, 20.0),
                     (gL, gR, 0.1, 0), (0.05, 0.3, 0.1, 0.15)):
    assert abs(by_quadrature(a, b, kt, mu) / formula(a, b, kt, mu) - 1) < 1e-6

# Peak position and thermal line shape
detunings = np.linspace(-2, 2, 21) * kT
scan = np.array([by_quadrature(gL, gR, kT, m) for m in detunings])
assert np.argmax(scan) == 10
assert np.allclose(scan / scan[10], np.cosh(detunings / (2 * kT))**-2,
                   atol=5e-3)
line_width = 4 * np.arccosh(np.sqrt(2)) * kT
assert abs(by_quadrature(gL, gR, kT, line_width / 2) / scan[10] - 0.5) < 5e-3

# Zero-temperature value and its first thermal correction
zero_T = 4 * gL * gR / g_total**2
cold = 0.01 * g_total
assert abs(by_quadrature(gL, gR, cold / 100) - zero_T) < 1e-5
assert abs(by_quadrature(gL, gR, cold)
           - (1 - 4 * np.pi**2 / 3 * 0.01**2)) < 2e-5
assert abs(by_quadrature(0.05, 0.3, 1e-5) - 4 * 0.015 / 0.35**2) < 1e-5

# Room-temperature limit: area times window height, and first correction
area = 2 * np.pi * gL * gR / g_total
area_numeric = g_total * quad(lambda u: lorentz(u * g_total, gL, gR),
                              -np.inf, np.inf)[0]
assert abs(area_numeric / area - 1) < 1e-7
height = 1 / (4 * kT)
simple = area * height
peak = formula(gL, gR, kT)
correction = -28 * zeta(3) / np.pi**2 * g_total / (4 * np.pi * kT)
assert abs(by_quadrature(gL, gR, kT) / simple - 1 - correction) < 1e-5

# Finite bias: Landauer current over voltage, level midway
bias = 10.0
finite_bias = integrate(lambda e: lorentz(e, gL, gR) * (
    expit((bias / 2 - e) / kT) - expit((-bias / 2 - e) / kT)),
    kT, g_total) / bias
x = bias / (4 * kT)
assert abs(finite_bias / peak - np.tanh(x) / x) < 1e-4


# Charging: master equation for M equal spin-orbitals with independent
# couplings, pair energy U; valid for broadenings far below kT
def rate_conductance(level, U, M):
    v = 0.02 * kT
    rates = np.zeros((M + 1, M + 1))
    left_in, left_out = np.zeros(M + 1), np.zeros(M + 1)
    for n in range(M):
        e = level + n * U
        fl, fr = expit((v / 2 - e) / kT), expit((-v / 2 - e) / kT)
        up = (M - n) * (gL * fl + gR * fr)
        down = (n + 1) * (gL * (1 - fl) + gR * (1 - fr))
        rates[n + 1, n] += up
        rates[n, n] -= up
        rates[n, n + 1] += down
        rates[n + 1, n + 1] -= down
        left_in[n] = (M - n) * gL * fl
        left_out[n + 1] = (n + 1) * gL * (1 - fl)
    rates[-1] = 1.0
    rhs = np.zeros(M + 1)
    rhs[-1] = 1.0
    prob = np.linalg.solve(rates, rhs)
    return np.pi * (left_in - left_out) @ prob / v


def highest_peak(U, M, lowest):
    levels = np.arange(lowest, 3 * kT, 0.05 * kT)
    values = [rate_conductance(e, U, M) for e in levels]
    return max(values), levels[int(np.argmax(values))]


assert abs(rate_conductance(0, 0, 2) / simple - 1) < 1e-4
assert abs(rate_conductance(0, 0, 4) / simple - 2) < 2e-4
strong, strong_level = highest_peak(60 * kT, 2, -3 * kT)
strong_factor = 4 / (3 + 2 * np.sqrt(2))
assert abs(strong / simple - strong_factor) < 1e-3
assert abs(strong_level / kT - np.log(2) / 2) < 0.06

# Rough silicon dot in oxide
box = np.array([5.0, 5.0, 3.0])
heavy, light, eps_oxide = 0.92, 0.19, 3.9
radius = (3 * box.prod() / (4 * np.pi))**(1 / 3)
capacitance = 4 * np.pi * sc.epsilon_0 * eps_oxide * radius * 1e-9
U = sc.e**2 / capacitance / meV
field_at_surface = sc.e / (4 * np.pi * sc.epsilon_0 * eps_oxide
                           * (radius * 1e-9)**2)
potential = field_at_surface * radius * 1e-9 * quad(
    lambda s: s**-2, 1, np.inf)[0]
assert abs(potential * 1e3 / U - 1) < 1e-8
charged2 = highest_peak(U, 2, -U - 3 * kT)[0] / simple
charged4 = highest_peak(U, 4, -3 * U - 3 * kT)[0] / simple
assert strong_factor - 2e-3 < charged2 < 1

# Hard-wall box levels, parabolic bands with anisotropic mass; two valleys per
# heavy axis. A finite oxide barrier can shift the spacings considerably.
# The level sum takes equal couplings, narrow levels and mu at the lowest one.
kinetic = sc.hbar**2 / (2 * sc.m_e) / meV * 1e18


def box_energy(n, axis):
    mass = np.full(3, light)
    mass[axis] = heavy
    return kinetic * np.pi**2 * np.sum(np.array(n)**2 / (mass * box**2))


points = 400
step = box[2] / (points + 1)
diag = np.full(points, 2 * kinetic / heavy / step**2)
fd = eigh_tridiagonal(diag, -diag[1:] / 2, eigvals_only=True,
                      select='i', select_range=(0, 1))
ground = box_energy((1, 1, 1), 2)
spacing_z = box_energy((1, 1, 2), 2) - ground
assert abs((fd[1] - fd[0]) / spacing_z - 1) < 1e-3
valley_gap = box_energy((1, 1, 1), 0) - ground
all_levels = sum(2 / np.cosh((box_energy(n, axis) - ground) / (2 * kT))**2
                 for axis in range(3)
                 for n in itertools.product(range(1, 5), repeat=3))

# Dephasing by an energy-conserving voltage probe
tau = 0.1e-12
g_phi = sc.hbar / tau / meV


def probe_transmission(e):
    denominator = e**2 + ((g_total + g_phi) / 2)**2
    direct = gL * gR / denominator
    t1, t2 = gL * g_phi / denominator, gR * g_phi / denominator
    return direct + t1 * t2 / (t1 + t2)


dephased = integrate(lambda e: probe_transmission(e) * minus_df(e, kT),
                     kT, g_total + g_phi)
assert abs(dephased / formula(gL, gR, kT, 0, g_phi) - 1) < 1e-6

# Barrier at which one open channel above it carries 1 % of the peak
barrier = kT * np.log(1 / (0.01 * peak) - 1)
over = quad(lambda e: minus_df(e, kT), barrier, barrier + 40 * kT,
            epsabs=1e-14)[0]
assert abs(over / (0.01 * peak) - 1) < 1e-5

half_T = brentq(lambda t: formula(gL, gR, sc.k * t / meV) - 0.5, 0.05, 50)
hot = 358.15
hot_peak = formula(gL, gR, sc.k * hot / meV)
other = formula(2 * gL, 2 * gR, kT)

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.3f} meV")
print(f"broadening per contact: {gL:.1f} meV")
print(f"total full width: {g_total:.1f} meV")
print(f"kT / total width: {kT / g_total:.1f}")
print(f"conductance quantum 2e^2/h: {G0:.3f} uS")
print(f"zero-temperature peak / (2e^2/h): {zero_T:.4f}")
print(f"area under transmission: {area:.5f} meV")
print(f"thermal window height 1/(4kT): {height:.6f} 1/meV")
print(f"simple peak / (2e^2/h): {simple:.6f}")
print(f"simple peak conductance: {simple * G0:.4f} uS")
print(f"trigamma argument: {0.5 + g_total / (4 * np.pi * kT):.6f}")
print(f"full peak / (2e^2/h): {peak:.6f}")
print(f"same by quadrature: {by_quadrature(gL, gR, kT):.6f}")
print(f"full peak conductance: {peak * G0:.4f} uS")
print(f"peak resistance: {1 / (peak * G0):.3f} Mohm")
print(f"reduction (2e^2/h) / peak: {1 / peak:.1f}")
print(f"first width correction: {100 * correction:.3f} %")
print(f"thermal line full width at half height: {line_width:.1f} meV")
print(f"temperature where peak is half of 2e^2/h: {half_T:.3f} K")
print(f"peak if 0.1 meV is a half-width: {other * G0:.4f} uS")
print(f"peak at {hot:.2f} K: {hot_peak * G0:.4f} uS")
print(f"rough dot size: {box[0]:.0f} x {box[1]:.0f} x {box[2]:.0f} nm")
print(f"rough masses heavy, light: {heavy}, {light} m_e")
print(f"oxide relative permittivity: {eps_oxide}")
print(f"equal-volume sphere radius: {radius:.2f} nm")
print(f"sphere capacitance: {capacitance * 1e18:.2f} aF")
print(f"charging energy e^2/C: {U:.0f} meV")
print(f"charging energy / kT: {U / kT:.2f}")
print(f"peak factor, charging, one valley: {charged2:.3f}")
print(f"peak factor, very strong charging: {strong_factor:.3f}")
print(f"peak factor, no charging, two independent valleys: "
      f"{rate_conductance(0, 0, 4) / simple:.3f}")
print(f"highest-peak factor, charging, two valleys: {charged4:.3f}")
print(f"next hard-wall level along height, same valley: {spacing_z:.0f} meV")
print(f"hard-wall gap to the other four valleys: {valley_gap:.0f} meV")
print(f"factor, equally coupled box levels, no charging: {all_levels:.3f}")
print(f"rough bulk-like dephasing time: {tau * 1e12:.1f} ps")
print(f"dephasing width: {g_phi:.2f} meV")
print(f"peak change by dephasing: {100 * (dephased / peak - 1):.2f} %")
print(f"bias for nonlinearity check: {bias:.0f} mV")
print(f"change of I/V at that bias: {100 * (finite_bias / peak - 1):.2f} %")
print(f"barrier for 1 % over-barrier share: {barrier:.0f} meV")
print("tests ok")
```

Printed output:

```
temperature: 300 K
thermal energy kT: 25.852 meV
broadening per contact: 0.1 meV
total full width: 0.2 meV
kT / total width: 129.3
conductance quantum 2e^2/h: 77.481 uS
zero-temperature peak / (2e^2/h): 1.0000
area under transmission: 0.31416 meV
thermal window height 1/(4kT): 0.009670 1/meV
simple peak / (2e^2/h): 0.003038
simple peak conductance: 0.2354 uS
trigamma argument: 0.500616
full peak / (2e^2/h): 0.003032
same by quadrature: 0.003032
full peak conductance: 0.2349 uS
peak resistance: 4.257 Mohm
reduction (2e^2/h) / peak: 329.8
first width correction: -0.210 %
thermal line full width at half height: 91.1 meV
temperature where peak is half of 2e^2/h: 1.148 K
peak if 0.1 meV is a half-width: 0.4688 uS
peak at 358.15 K: 0.1968 uS
rough dot size: 5 x 5 x 3 nm
rough masses heavy, light: 0.92, 0.19 m_e
oxide relative permittivity: 3.9
equal-volume sphere radius: 2.62 nm
sphere capacitance: 1.14 aF
charging energy e^2/C: 141 meV
charging energy / kT: 5.46
peak factor, charging, one valley: 0.689
peak factor, very strong charging: 0.686
peak factor, no charging, two independent valleys: 2.000
highest-peak factor, charging, two valleys: 1.222
next hard-wall level along height, same valley: 136 meV
hard-wall gap to the other four valleys: 112 meV
factor, equally coupled box levels, no charging: 2.283
rough bulk-like dephasing time: 0.1 ps
dephasing width: 6.58 meV
peak change by dephasing: -6.52 %
bias for nonlinearity check: 10 mV
change of I/V at that bias: -0.31 %
barrier for 1 % over-barrier share: 269 meV
tests ok
```
